# Fermi-Level Pinning by a Negative-U Silicon DX Centre in AlGaN: a numerical check

```python
# RESULT UNDER TEST: a donor with states d+ (0 electrons), d0 (1), DX- (2) and
# no other charges has N+ = N- and Fermi level
#     mu0 = E2/2 + (kT/2) ln(g_plus/g_minus),
# and for U = E2 - 2*E1 < 0 this level resists compensation (pinning).
# Symbols: E1, E2 = energies of d0 and DX- (d+ is zero, band edge is zero);
# g_* = degeneracies; kT = thermal energy; c = net negative charge of other
# centres per donor; r = half the ratio N0/N+ at the neutral point.
# Energies are in eV, lengths in angstrom.
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, logsumexp

HARTREE = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
g_plus, g_zero, g_minus = 1.0, 2.0, 3.0
kT, mass, density = 0.025, 0.3, 1e-6
a, u, lam, K, E_b = 1.2, 0.3, 4.0, 10.0, 0.05


# ---- origin of U: minimize every configuration curve numerically ----
def relaxed(height, force):
    res = minimize_scalar(lambda q: height + 0.5 * K * q * q - force * q,
                          bounds=(-1, 3), method="bounded",
                          options={"xatol": 1e-9})
    return res.fun, res.x


shallow = relaxed(-E_b, 0.0)
local_one = relaxed(a, lam)
local_pair = relaxed(2 * a + u, 2 * lam)
E1 = min(shallow[0], local_one[0])
# two electrons: localized pair, or one bound and one at the band edge
E2, q_dx = min(local_pair, local_one, shallow)
U = E2 - 2 * E1
level = E2 / 2
depth = -level
assert abs(U - (u + 2 * (a + E_b) - 2 * lam**2 / K)) < 1e-8
assert abs(q_dx - 2 * lam / K) < 1e-5
assert U < 0 and depth > E_b


# ---- zero temperature: which charge state is lowest ----
def lowest_states(e1, e2):
    mus = np.linspace(-1.0, 0.5, 3002)
    omega = np.array([0 * mus, e1 - mus, e2 - 2 * mus])
    return mus, np.argmin(omega, axis=0)


mus, lowest = lowest_states(E1, E2)
assert set(lowest) == {0, 2}
assert abs(mus[np.argmax(lowest == 2)] - level) < 1e-3
assert 1 in lowest_states((E2 - 0.4) / 2, E2)[1]


# ---- derived formulas ----
def neutral_level(e2, t):
    return e2 / 2 + 0.5 * t * np.log(g_plus / g_minus)


def ratio_r(u_eff, t):
    return g_zero * np.exp(u_eff / (2 * t)) / (2 * np.sqrt(g_plus * g_minus))


def derived(c, u_eff, e2, t):
    r = ratio_r(u_eff, t)
    z = (r * c + np.sqrt((r * c)**2 + 1 - c * c)) / (1 - c)
    total = z + 1 / z + 2 * r
    fractions = np.array([z, 2 * r, 1 / z]) / total
    return neutral_level(e2, t) - t * np.log(z), fractions


# ---- independent road 1: canonical sum at fixed electron number ----
def canonical(n_electrons, n_donors, e1, e2, t):
    k2 = np.arange(n_donors + 1)
    k0 = k2 - (n_electrons - n_donors)
    k1 = n_donors - k0 - k2
    ok = (k0 >= 0) & (k1 >= 0)
    k0, k1, k2 = k0[ok], k1[ok], k2[ok]
    logw = (gammaln(n_donors + 1) - gammaln(k0 + 1) - gammaln(k1 + 1)
            - gammaln(k2 + 1) + k0 * np.log(g_plus) + k1 * np.log(g_zero)
            + k2 * np.log(g_minus) - (k1 * e1 + k2 * e2) / t)
    log_z = logsumexp(logw)
    p = np.exp(logw - log_z)
    means = np.array([p @ k0, p @ k1, p @ k2]) / n_donors
    return -t * log_z, means


n_donors = 4000
worst_mu = worst_fraction = 0.0
for u_test in (U, -0.05, 0.10):
    e1_test = (E2 - u_test) / 2
    for c in (-0.6, -0.2, 0.0, 0.2, 0.6):
        m = int(round(n_donors * (1 - c)))
        upper = canonical(m + 1, n_donors, e1_test, E2, kT)[0]
        lower = canonical(m - 1, n_donors, e1_test, E2, kT)[0]
        counted = canonical(m, n_donors, e1_test, E2, kT)[1]
        mu_formula, f_formula = derived(c, u_test, E2, kT)
        worst_mu = max(worst_mu, abs((upper - lower) / 2 - mu_formula))
        worst_fraction = max(worst_fraction,
                             np.max(np.abs(counted - f_formula)))
# remaining differences are finite-number effects of order 1/n_donors
assert worst_mu < 1e-4
assert worst_fraction < 1e-3


# ---- independent road 2: numerical solution of neutrality ----
def occupations(mu, e1, e2, t, with_dx=True):
    logs = [np.log(g_plus) + 0 * e2, np.log(g_zero) - (e1 - mu) / t + 0 * e2]
    if with_dx:
        logs.append(np.log(g_minus) - (e2 - 2 * mu) / t)
    logs = np.array(logs)
    w = np.exp(logs - logs.max(axis=0))
    return w / w.sum(axis=0)


def band_density(mu, t):
    integral = quad(lambda s: 2 * s * s / (1 + np.exp(s * s - mu / t)),
                    0, 8, epsabs=0, epsrel=1e-10)[0]
    prefactor = np.sqrt(2) * (mass * t / HARTREE)**1.5 / np.pi**2
    return prefactor * integral / BOHR**3


def solve_mu(c, e1, e2, t, n_si=None, with_dx=True):
    def excess(mu):
        f = occupations(mu, e1, e2, t, with_dx)
        charge = f[0] - (f[2] if with_dx else 0.0) - c
        return charge - (band_density(mu, t) / n_si if n_si else 0.0)
    return brentq(excess, -1.0, 0.3, xtol=1e-14, rtol=1e-14)


for u_test in (U, -0.05, 0.10):
    e1_test = (E2 - u_test) / 2
    h = 1e-4
    slope = (solve_mu(h, e1_test, E2, kT)
             - solve_mu(-h, e1_test, E2, kT)) / (2 * h)
    assert abs(slope / (-kT * (1 + ratio_r(u_test, kT))) - 1) < 1e-4

mu0 = neutral_level(E2, kT)
r = ratio_r(U, kT)
swing_negative = (solve_mu(-0.5, E1, E2, kT) - solve_mu(0.5, E1, E2, kT))
U_pos = 0.4
E1_pos = (E2 - U_pos) / 2
swing_positive = (solve_mu(-0.5, E1_pos, E2, kT)
                  - solve_mu(0.5, E1_pos, E2, kT))
assert abs(swing_negative - 2 * kT * np.arctanh(0.5)) < 1e-4
swing_law = U_pos + 2 * kT * np.log(g_zero / np.sqrt(g_plus * g_minus))
assert abs(swing_positive - swing_law) < 1e-4

# ---- band electrons: density, independence of doping, activation ----


def n_c(t):
    return 2 * (mass * t / HARTREE / (2 * np.pi))**1.5 / BOHR**3


mu_full = solve_mu(0.0, E1, E2, kT, density)
n_dx = band_density(mu_full, kT)
n_dx_ten = band_density(solve_mu(0.0, E1, E2, kT, 10 * density), kT)
n_law = n_c(kT) * np.sqrt(g_plus / g_minus) * np.exp(-depth / kT)
assert abs(n_dx / n_law - 1) < 1e-3
assert abs(n_dx_ten / n_law - 1) < 1e-3
shift_law = -kT * (1 + r) * n_dx / density
assert abs((mu_full - mu0) / shift_law - 1) < 1e-3
t1, t2 = 0.024, 0.026
logs = [np.log(band_density(solve_mu(0.0, E1, E2, t, density), t) / n_c(t))
        for t in (t1, t2)]
activation = -(logs[0] - logs[1]) / (1 / t1 - 1 / t2)
assert abs(activation - depth) < 1e-3
n_plain = band_density(solve_mu(0.0, E1, E2, kT, density, False), kT)
n_plain_ten = band_density(solve_mu(0.0, E1, E2, kT, 10 * density, False), kT)
assert n_plain_ten > 2 * n_plain

# ---- alloy disorder: skewed distribution of site levels at low kT ----
cold, width, edge = 0.001, 0.02, -0.27
p_grid = (np.arange(2000) + 0.5) / 2000
sites = edge - width * np.log(1 - p_grid)
assert np.all(2 * sites - 2 * E1 < 0)


def disorder_mu(c):
    def excess(mu):
        f = occupations(mu, E1, 2 * sites, cold)
        return np.mean(f[0] - f[2]) - c
    return brentq(excess, -0.4, 0.0, xtol=1e-13)


entropy_shift = 0.5 * cold * np.log(g_plus / g_minus)
mu_sites = {}
for c in (0.0, 0.5):
    mu_sites[c] = disorder_mu(c)
    target = np.quantile(sites, (1 - c) / 2) + entropy_shift
    assert abs(mu_sites[c] - target) < 1e-4
assert abs(mu_sites[0.0] - np.mean(sites) - entropy_shift) > 3e-3

# ---- worked example ----
print(f"Localized level height a = {a:.2f} eV")
print(f"On-site repulsion u = {u:.2f} eV")
print(f"Lattice coupling lambda = {lam:.1f} eV/angstrom")
print(f"Stiffness K = {K:.1f} eV/angstrom^2")
print(f"Shallow binding energy E_b = {E_b:.3f} eV")
print(f"Thermal energy = {kT:.3f} eV")
print(f"Degeneracies d+, d0, DX- = {g_plus:.0f}, {g_zero:.0f}, {g_minus:.0f}")
print(f"Band mass = {mass:.2f} electron masses")
print(f"Donor density = {density:.1e} angstrom^-3")
print(f"DX displacement = {q_dx:.3f} angstrom")
print(f"Pair energy before relaxation = {2*a+u:.3f} eV")
print(f"Pair relaxation energy = {2*a+u-E2:.3f} eV")
print(f"Relaxed localized one-electron energy = {local_one[0]:.3f} eV")
print(f"E1 = {E1:.3f} eV")
print(f"E2 = {E2:.3f} eV")
print(f"U = {U:.3f} eV")
print(f"Level (+/-) = {level:.4f} eV")
print(f"Degeneracy shift = {mu0-level:.5f} eV")
print(f"Pinned Fermi level mu0 = {mu0:.5f} eV")
print(f"Pinned Fermi level mu0 = {mu0/HARTREE:.6f} hartree")
print(f"Neutral ratio r = {r:.3e}")
f_mid = derived(0.0, U, E2, kT)[1]
print(f"Fractions d+, d0, DX- at c=0: {f_mid[0]:.6f}, "
      f"{f_mid[1]:.3e}, {f_mid[2]:.6f}")
for c in (-0.9, -0.5, 0.5, 0.9):
    mu_c, f_c = derived(c, U, E2, kT)
    print(f"c = {c:+.1f}: mu = {mu_c:.5f} eV, d+ = {f_c[0]:.4f}, "
          f"DX- = {f_c[2]:.4f}")
print(f"Swing of mu, c=-0.5 to 0.5, U={U:.1f} eV: {swing_negative:.5f} eV")
print(f"Swing of mu, c=-0.5 to 0.5, U=+{U_pos:.1f} eV: "
      f"{swing_positive:.5f} eV")
print(f"Canonical check, donors = {n_donors}")
print(f"Canonical check, largest mu difference = {worst_mu:.1e} eV")
print(f"Canonical check, largest fraction difference = {worst_fraction:.1e}")
print(f"Band density constant N_c = {n_c(kT):.4e} angstrom^-3")
print(f"Free electrons with DX = {n_dx:.4e} angstrom^-3")
print(f"Same, ten times the donors = {n_dx_ten:.4e} angstrom^-3")
print(f"Free electrons per donor with DX = {n_dx/density:.3e}")
print(f"Shift of mu by free electrons = {mu_full-mu0:.3e} eV")
print(f"Activation energy of n/N_c, two temperatures = {activation:.4f} eV")
print(f"Free electrons without DX = {n_plain:.4e} angstrom^-3")
print(f"Same, ten times the donors = {n_plain_ten:.4e} angstrom^-3")
print(f"Free-electron ratio, without/with DX = {n_plain/n_dx:.1f}")
print(f"Disorder: thermal energy = {cold:.4f} eV")
print(f"Disorder: lower edge, decay width = {edge:.3f}, {width:.3f} eV")
print(f"Disorder: mean site level = {np.mean(sites):.5f} eV")
print(f"Disorder: median site level = {np.median(sites):.5f} eV")
print(f"Disorder: lower-quartile level = {np.quantile(sites, 0.25):.5f} eV")
print(f"Disorder: degeneracy shift = {entropy_shift:.5f} eV")
print(f"Disorder: mu at c=0 = {mu_sites[0.0]:.5f} eV")
print(f"Disorder: mu at c=0.5 = {mu_sites[0.5]:.5f} eV")
print("PASS")
```

Printed output:

```
Localized level height a = 1.20 eV
On-site repulsion u = 0.30 eV
Lattice coupling lambda = 4.0 eV/angstrom
Stiffness K = 10.0 eV/angstrom^2
Shallow binding energy E_b = 0.050 eV
Thermal energy = 0.025 eV
Degeneracies d+, d0, DX- = 1, 2, 3
Band mass = 0.30 electron masses
Donor density = 1.0e-06 angstrom^-3
DX displacement = 0.800 angstrom
Pair energy before relaxation = 2.700 eV
Pair relaxation energy = 3.200 eV
Relaxed localized one-electron energy = 0.400 eV
E1 = -0.050 eV
E2 = -0.500 eV
U = -0.400 eV
Level (+/-) = -0.2500 eV
Degeneracy shift = -0.01373 eV
Pinned Fermi level mu0 = -0.26373 eV
Pinned Fermi level mu0 = -0.009692 hartree
Neutral ratio r = 1.937e-04
Fractions d+, d0, DX- at c=0: 0.499903, 1.936e-04, 0.499903
c = -0.9: mu = -0.22692 eV, d+ = 0.0500, DX- = 0.9500
c = -0.5: mu = -0.25000 eV, d+ = 0.2499, DX- = 0.7499
c = +0.5: mu = -0.27747 eV, d+ = 0.7499, DX- = 0.2499
c = +0.9: mu = -0.30055 eV, d+ = 0.9500, DX- = 0.0500
Swing of mu, c=-0.5 to 0.5, U=-0.4 eV: 0.02747 eV
Swing of mu, c=-0.5 to 0.5, U=+0.4 eV: 0.40719 eV
Canonical check, donors = 4000
Canonical check, largest mu difference = 6.4e-06 eV
Canonical check, largest fraction difference = 1.0e-04
Band density constant N_c = 3.9212e-06 angstrom^-3
Free electrons with DX = 1.0277e-10 angstrom^-3
Same, ten times the donors = 1.0278e-10 angstrom^-3
Free electrons per donor with DX = 1.028e-04
Shift of mu by free electrons = -2.570e-06 eV
Activation energy of n/N_c, two temperatures = 0.2500 eV
Free electrons without DX = 3.9396e-07 angstrom^-3
Same, ten times the donors = 1.4163e-06 angstrom^-3
Free-electron ratio, without/with DX = 3833.4
Disorder: thermal energy = 0.0010 eV
Disorder: lower edge, decay width = -0.270, 0.020 eV
Disorder: mean site level = -0.25000 eV
Disorder: median site level = -0.25614 eV
Disorder: lower-quartile level = -0.26424 eV
Disorder: degeneracy shift = -0.00055 eV
Disorder: mu at c=0 = -0.25667 eV
Disorder: mu at c=0.5 = -0.26478 eV
PASS
```
